# Final coverage when monodentate adsorbates convert by taking vacant sites: test program

```python
# Result under test: monodentate adsorbates that convert to bidentate ones by
# taking a vacant site end, in mean field and from a bare surface, at m with
#     m + 1 = -(2/r) ln(1 - r m),   0 < m < min(1, 1/r).
# m, b : monodentate and bidentate adsorbates per site; v = 1 - m - 2b vacant
# r    : k_c/k_a, conversion rate constant over adsorption rate constant
# n    : m + b, molecules per site; z : number of neighbours of a site
# On a lattice each mono-vacancy neighbour pair reacts at rate k_c/z, and
# for small r the final value is m = 1 - r + (4/3 - 1/(3z)) r^2 + ...
import random
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import lambertw


def implicit_gap(m, r):
    return -(2 / r) * np.log1p(-r * m) - m - 1


def final_mono(r):
    upper = min(1.0, (1 - 1e-15) / r)
    return brentq(implicit_gap, 0.0, upper, args=(r,), xtol=1e-15)


def lambert_mono(r, branch=0):
    return (1 + 2 * lambertw(-0.5 * np.exp(-(1 + r) / 2), branch).real) / r


def integrate_rates(r, t_end=60.0, third=0.0):
    """Rate equations in time units of 1/k_a; third = (bi to tri)/(mono to bi)."""
    def rhs(t, y):
        m, b, tri = y
        v = 1 - m - 2 * b - 3 * tri
        return [v - r * m * v, r * m * v - third * r * b * v, third * r * b * v]
    return solve_ivp(rhs, (0, t_end), [0.0, 0.0, 0.0], method="DOP853",
                     rtol=1e-11, atol=1e-13, dense_output=True)


def exact_graph(neighbours, r):
    """Exact mean final mono coverage on a small graph, over all states."""
    size, z = len(neighbours), len(neighbours[0])

    @lru_cache(maxsize=None)
    def expected(state):
        if 0 not in state:
            return float(state.count(1))
        total, weighted = 0.0, 0.0
        for i in range(size):
            if state[i] != 0:
                continue
            new = list(state)
            new[i] = 1
            total += 1.0
            weighted += expected(tuple(new))
            for j in neighbours[i]:
                if state[j] == 1:
                    new = list(state)
                    new[i] = new[j] = 2
                    total += r / z
                    weighted += r / z * expected(tuple(new))
        return weighted / total
    return expected((0,) * size) / size


def monte_carlo(neighbours, r, runs, seed):
    """Rejection Monte Carlo; returns mean final mono coverage and its error."""
    rnd = random.Random(seed).random
    sites, z = len(neighbours), len(neighbours[0])
    results = []
    for _ in range(runs):
        state = [0] * sites
        vacant = list(range(sites))
        while vacant:
            k = int(rnd() * len(vacant))
            i = vacant[k]
            x = rnd() * (1 + r)
            if x < 1:
                state[i] = 1
            else:
                monos = [j for j in neighbours[i] if state[j] == 1]
                if x >= 1 + r * len(monos) / z:
                    continue
                j = monos[int(rnd() * len(monos))]
                state[i] = state[j] = 2
            vacant[k] = vacant[-1]
            vacant.pop()
        results.append(state.count(1) / sites)
    return np.mean(results), np.std(results, ddof=1) / np.sqrt(runs)


# ---------- mean-field result against time integration ----------
print("Mean-field check: r, m from rate equations, m from formula")
for r in (0.05, 0.5, 1.0, 3.0, 10.0, 50.0):
    sol = integrate_rates(r)
    m_ode, b_ode = sol.y[0, -1], sol.y[1, -1]
    m_root = final_mono(r)
    assert abs(m_ode - m_root) < 1e-8
    assert abs(lambert_mono(r) - m_root) < 1e-10
    assert abs(m_ode + b_ode - (1 + m_root) / 2) < 1e-8
    times = np.linspace(0.05, 3, 20)
    m_t, b_t, _ = sol.sol(times)
    assert np.allclose(m_t, (1 - np.exp(-r * (m_t + b_t))) / r, atol=1e-7)
    other = lambert_mono(r, -1)
    assert other < 0 and abs(implicit_gap(other, r)) < 1e-8
    print(f"  {r:6.2f}  {m_ode:.6f}  {m_root:.6f}")

# ---------- limits, in mean field and on exactly solved graphs ----------
small = 1e-3
second_mf = (final_mono(small) - 1 + small) / small**2
assert abs(second_mf - 4 / 3) < 0.01
large = 20.0
tail = (1 - large * final_mono(large)) / np.exp(-(1 + large) / 2)
assert abs(tail - 1) < 1e-3
print(f"r^2 coefficient of m, mean field: {second_mf:.3f}")
ring8 = [[(i + 1) % 8, (i - 1) % 8] for i in range(8)]
cube8 = [[i ^ 1, i ^ 2, i ^ 4] for i in range(8)]
bipartite8 = [[(i + s) % 8 for s in (1, 3, 5, 7)] for i in range(8)]
slope_ring = (exact_graph(ring8, 1e-4) - 1) / 1e-4
assert abs(slope_ring + 1) < 1e-3
print(f"r coefficient of m, exact 8-site ring: {slope_ring:.3f}")
for name, graph in (("ring", ring8), ("cube", cube8),
                    ("complete bipartite graph", bipartite8)):
    z = len(graph[0])
    second = (exact_graph(graph, small) - 1 + small) / small**2
    predicted = 4 / 3 - 1 / (3 * z)
    assert abs(second - predicted) < 0.01     # next order in r is of order r
    print(f"r^2 coefficient, z = {z} ({name}): exact {second:.3f}, "
          f"formula {predicted:.3f}")

# ---------- example: trimethylaluminium on hydroxylated alumina ----------
temperature = 573.0        # K
pressure = 0.1             # Torr
mass_u = 72.09             # u, Al(CH3)3
site_density = 5.0         # OH per nm2, rough
reaction_prob = 0.01       # on a bare surface, rough
barrier = 1.10             # eV, rough
prefactor = 1e12           # 1/s, rough
z_square = 4


def rate_constants(p_torr, e_barrier):
    kt = const.k * temperature
    flux = p_torr * const.torr / np.sqrt(2 * np.pi * mass_u * const.u * kt)
    flux_nm2 = flux * 1e-18
    k_a = reaction_prob * flux_nm2 / site_density
    k_pair = prefactor * np.exp(-e_barrier * const.e / kt)
    return flux_nm2, k_a, k_pair, z_square * k_pair


flux_nm2, k_a, k_pair, k_c = rate_constants(pressure, barrier)
r_ex = k_c / k_a
m_ex = final_mono(r_ex)
uptake = (1 + m_ex) / 2
print(f"Inputs: T = {temperature:.0f} K, p = {pressure} Torr, "
      f"mass = {mass_u} u")
print(f"Inputs: OH density = {site_density} /nm2, "
      f"reaction probability = {reaction_prob}")
print(f"Inputs: barrier = {barrier:.2f} eV, prefactor = {prefactor:.0e} 1/s, "
      f"z = {z_square}")
print(f"Impingement rate: {flux_nm2:.3e} /(nm2 s)")
print(f"k_a: {k_a:.1f} 1/s;  k_pair: {k_pair:.1f} 1/s;  k_c: {k_c:.1f} 1/s")
print(f"r = k_c/k_a: {r_ex:.3f}")
print(f"Final monodentate coverage m: {m_ex:.4f} per site")
print(f"Final bidentate number b: {(1 - m_ex) / 2:.4f} per site")
print(f"Molecules per site (1+m)/2: {uptake:.4f}")
print(f"Aluminium uptake: {uptake * site_density:.3f} /nm2")
film_density, oxide_mass_u = 3.0, 101.96   # g/cm3 (rough), u per Al2O3


def thickness_nm(al_per_nm2):
    volume_nm3 = oxide_mass_u * const.u / (film_density * 1e3) * 1e27
    return al_per_nm2 / 2 * volume_nm3


print(f"Oxide thickness per cycle at {film_density} g/cm3: "
      f"{thickness_nm(uptake * site_density):.4f} nm")

# filling time, from the uptake integral and from time integration
def mono_at(n):
    return (1 - np.exp(-r_ex * n)) / r_ex


def vacancy_at(n):
    return 1 + mono_at(n) - 2 * n


n99 = brentq(lambda n: vacancy_at(n) - 0.01, 0, uptake)
t99 = quad(lambda n: 1 / vacancy_at(n), 0, n99, limit=200)[0]
sol = integrate_rates(r_ex, 20.0)


def vacancy_time(t):
    m, b, _ = sol.sol(t)
    return 1 - m - 2 * b


t99_ode = brentq(lambda t: vacancy_time(t) - 0.01, 0, 15)
assert abs(t99 / t99_ode - 1) < 1e-5
decay = np.log(vacancy_time(6.0) / vacancy_time(7.0))
assert abs(decay / (1 + r_ex * m_ex) - 1) < 0.01
print(f"Time to fill 99 % of sites: {t99 / k_a * 1e3:.2f} ms")
print(f"Late decay rate of vacancies: {k_a * (1 + r_ex * m_ex):.0f} 1/s")

print("Pressure (Torr), r, m, Al uptake (/nm2), thickness (nm)")
for p in (0.01, 0.1, 1.0):
    _, ka_p, _, kc_p = rate_constants(p, barrier)
    m_p = final_mono(kc_p / ka_p)
    al_p = (1 + m_p) / 2 * site_density
    print(f"  {p:5.2f}  {kc_p / ka_p:7.3f}  {m_p:.4f}  {al_p:.3f}  "
          f"{thickness_nm(al_p):.4f}")

# ---------- neglected effect: correlations on a real lattice ----------
side = 200
square = [[((i + 1) % side) * side + j, ((i - 1) % side) * side + j,
           i * side + (j + 1) % side, i * side + (j - 1) % side]
          for i in range(side) for j in range(side)]
sites = side * side
rings = [[8 * (i // 8) + (i + 1) % 8, 8 * (i // 8) + (i - 1) % 8]
         for i in range(sites)]
shifts = random.Random(5).sample(range(1, sites // 2), 24)
many = [[(i + s) % sites for s in shifts] + [(i - s) % sites for s in shifts]
        for i in range(sites)]

ring_mc, ring_err = monte_carlo(rings, r_ex, 4, 1)
ring_exact = exact_graph(ring8, r_ex)
assert abs(ring_mc - ring_exact) < 0.006      # several statistical errors
print(f"8-site rings, m: exact {ring_exact:.4f}, Monte Carlo {ring_mc:.4f}")

print("Square lattice scan: r, m mean field, m lattice, statistical error")
for r in (0.5, 1.0, 5.0):
    m_scan, err_scan = monte_carlo(square, r, 4, 10)
    print(f"  {r:4.1f}  {final_mono(r):.4f}  {m_scan:.4f}  {err_scan:.4f}")

m_sq, err_sq = monte_carlo(square, r_ex, 8, 2)
m_many, err_many = monte_carlo(many, r_ex, 3, 3)
assert abs(m_many - m_ex) < 0.01              # remaining effect of order 1/z
r_low = r_ex * pressure / 0.01
m_low_mf = final_mono(r_low)
m_low, err_low = monte_carlo(square, r_low, 3, 4)
m_many_low, err_many_low = monte_carlo(many, r_low, 2, 6)
assert m_low > m_low_mf + 0.02
assert abs(m_many_low - m_low_mf) < 0.5 * (m_low - m_low_mf)
print(f"Square lattice, m at 0.1 Torr: {m_sq:.4f} +- {err_sq:.4f}")
print(f"Square lattice, Al uptake at 0.1 Torr: "
      f"{(1 + m_sq) / 2 * site_density:.3f} /nm2")
print(f"48 random neighbours, m at 0.1 Torr: {m_many:.4f} +- {err_many:.4f}")
print(f"Square lattice, m at 0.01 Torr: {m_low:.4f} +- {err_low:.4f}")
print(f"Square lattice, Al uptake at 0.01 Torr: "
      f"{(1 + m_low) / 2 * site_density:.3f} /nm2")
print(f"48 random neighbours, m at 0.01 Torr: {m_many_low:.4f} "
      f"+- {err_many_low:.4f}")

# ---------- neglected effect: reaction with a third OH ----------
third_ratio = 0.5          # one methyl left instead of two
end = integrate_rates(r_ex, 60.0, third_ratio).y[:, -1]
assert abs(end[0] + 2 * end[1] + 3 * end[2] - 1) < 1e-8
print(f"With third-OH reaction (rate ratio {third_ratio}): m = {end[0]:.4f}, "
      f"tridentate = {end[2]:.4f} per site")
print(f"With third-OH reaction, Al uptake: {end.sum() * site_density:.3f} /nm2")

# ---------- neglected effect: crowding of methyl groups ----------
methyl_radius, jam_fraction = 0.20, 0.547   # nm; random disc packing, rough
methyl = (2 * m_ex + (1 - m_ex) / 2) * site_density
methyl_cap = jam_fraction / (np.pi * methyl_radius**2)
print(f"Methyl density in the model: {methyl:.2f} /nm2")
print(f"Methyl cap (radius {methyl_radius:.2f} nm, area fraction "
      f"{jam_fraction}): {methyl_cap:.2f} /nm2")
capped = min(methyl, methyl_cap) / site_density
m_cap, b_cap = np.linalg.solve([[2, 1], [1, 2]], [capped, 1])
print(f"With methyl cap: m = {m_cap:.4f}, Al uptake = "
      f"{(m_cap + b_cap) * site_density:.3f} /nm2")

# ---------- sensitivity to the barrier ----------
for shift in (-0.05, 0.05):
    _, ka_s, _, kc_s = rate_constants(pressure, barrier + shift)
    m_s = final_mono(kc_s / ka_s)
    print(f"Barrier {barrier + shift:.2f} eV: r = {kc_s / ka_s:.3f}, "
          f"m = {m_s:.4f}, Al uptake = {(1 + m_s) / 2 * site_density:.3f} /nm2")

print("checks complete")
```

Printed output:

```
Mean-field check: r, m from rate equations, m from formula
    0.05  0.953085  0.953085
    0.50  0.688791  0.688791
    1.00  0.536078  0.536078
    3.00  0.284816  0.284816
   10.00  0.099590  0.099590
   50.00  0.020000  0.020000
r^2 coefficient of m, mean field: 1.331
r coefficient of m, exact 8-site ring: -1.000
r^2 coefficient, z = 2 (ring): exact 1.165, formula 1.167
r^2 coefficient, z = 3 (cube): exact 1.221, formula 1.222
r^2 coefficient, z = 4 (complete bipartite graph): exact 1.248, formula 1.250
Inputs: T = 573 K, p = 0.1 Torr, mass = 72.09 u
Inputs: OH density = 5.0 /nm2, reaction probability = 0.01
Inputs: barrier = 1.10 eV, prefactor = 1e+12 1/s, z = 4
Impingement rate: 1.728e+05 /(nm2 s)
k_a: 345.7 1/s;  k_pair: 211.4 1/s;  k_c: 845.5 1/s
r = k_c/k_a: 2.446
Final monodentate coverage m: 0.3283 per site
Final bidentate number b: 0.3359 per site
Molecules per site (1+m)/2: 0.6641
Aluminium uptake: 3.321 /nm2
Oxide thickness per cycle at 3.0 g/cm3: 0.0937 nm
Time to fill 99 % of sites: 7.89 ms
Late decay rate of vacancies: 623 1/s
Pressure (Torr), r, m, Al uptake (/nm2), thickness (nm)
   0.01   24.459  0.0409  2.602  0.0734
   0.10    2.446  0.3283  3.321  0.0937
   1.00    0.245  0.8131  4.533  0.1279
8-site rings, m: exact 0.3403, Monte Carlo 0.3412
Square lattice scan: r, m mean field, m lattice, statistical error
   0.5  0.6888  0.6866  0.0023
   1.0  0.5361  0.5342  0.0018
   5.0  0.1898  0.2139  0.0006
Square lattice, m at 0.1 Torr: 0.3360 +- 0.0009
Square lattice, Al uptake at 0.1 Torr: 3.340 /nm2
48 random neighbours, m at 0.1 Torr: 0.3260 +- 0.0012
Square lattice, m at 0.01 Torr: 0.1064 +- 0.0004
Square lattice, Al uptake at 0.01 Torr: 2.766 /nm2
48 random neighbours, m at 0.01 Torr: 0.0483 +- 0.0006
With third-OH reaction (rate ratio 0.5): m = 0.3201, tridentate = 0.0712 per site
With third-OH reaction, Al uptake: 3.122 /nm2
Methyl density in the model: 4.96 /nm2
Methyl cap (radius 0.20 nm, area fraction 0.547): 4.35 /nm2
With methyl cap: m = 0.2471, Al uptake = 3.118 /nm2
Barrier 1.05 eV: r = 6.733, m = 0.1454, Al uptake = 2.863 /nm2
Barrier 1.15 eV: r = 0.889, m = 0.5636, Al uptake = 3.909 /nm2
checks complete
```
